# Blueshift of Donor-Acceptor Emission When the Pair Separation Halves: test program

```python
# Result under test: donor-acceptor pair emission shifts by
#   dE = k*(1/R2 - 1/R1),  k = e^2/(4 pi eps0 eps_r),
# when the dominant separation changes from R1 to R2.
# Full photon energy: gap - E_D - E_A + k/R + W(R), where W is the
# interaction of the neutral donor with the neutral acceptor.
# W is found from a variational electron-hole calculation in donor units:
# length a_D = donor Bohr radius, energy k/a_D, electron mass 1,
# hole mass mu = m_h/m_e. Donor at the origin, acceptor at distance R.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from pyscf import gto

eps_r, eps_high = 12.9, 10.9
R1, R2 = 20.0, 10.0                 # nm
gap = 1.52                          # eV, rough
m_e, m_h = 0.07, 0.35               # free-electron masses, rough
temperature = 10.0                  # K
carriers_cm3 = 1e14
doping_cm3 = 1e15

q, eps0 = const.e, const.epsilon_0
k = q / (4 * np.pi * eps0 * eps_r) * 1e9 * 1e3       # meV nm
coul1, coul2 = k / R1, k / R2
shift = k * (1 / R2 - 1 / R1)


# Interaction energy from the overlap of the two electric fields.
def field_energy_meV(R_nm):
    nodes, weights = np.polynomial.legendre.leggauss(12)
    total = 0.0
    for c, w in zip(nodes, weights):
        def radial(x):
            return (x - c) / (x * x + 1 - 2 * x * c) ** 1.5
        ray = (quad(radial, 0, 1, limit=200)[0]
               + quad(radial, 1, 2, limit=200)[0]
               + quad(radial, 2, np.inf, limit=200)[0])
        total += w * ray
    joule = -q * q * 2 * np.pi * total / (
        16 * np.pi ** 2 * eps0 * eps_r * R_nm * 1e-9)
    return joule / q * 1e3


field_shift = field_energy_meV(R1) - field_energy_meV(R2)
assert abs(field_shift - shift) < 1e-5 * shift


def orthogonalizer(overlap):
    values, vectors = np.linalg.eigh(overlap)
    keep = values > 1e-6
    return vectors[:, keep] / np.sqrt(values[keep])


def shells(exponents_by_l, scale, lmax):
    return [[l, [scale * a, 1.0]]
            for l, exponents in enumerate(exponents_by_l) if l <= lmax
            for a in exponents]


def pair_state(R, mu, lmax=2):
    """Return electron-hole energy without ion-ion term, W, first-order W."""
    s_set = [0.05 * 3.0 ** n for n in range(7)]
    donor_set = [s_set, [0.08, 0.25, 0.8], [0.3]]
    near_acceptor = [[0.03, 0.12, 0.5, 2.0], [0.03, 0.12, 0.5], [0.06, 0.25]]
    hole_set = [s_set, [0.08, 0.25, 0.8], [0.15, 0.5]]
    donor, acceptor = (0.0, 0.0, 0.0), (0.0, 0.0, R)
    mol_e = gto.M(atom=[["H1", donor], ["H2", acceptor]], unit="Bohr",
                  basis={"H1": shells(donor_set, 1.0, lmax),
                         "H2": shells(near_acceptor, mu ** 2, lmax)},
                  verbose=0)
    mol_h = gto.M(atom=[["H1", acceptor]], unit="Bohr", spin=1,
                  basis={"H1": shells(hole_set, mu ** 2, lmax)}, verbose=0)

    def one_body(mol):
        X = orthogonalizer(mol.intor("int1e_ovlp"))
        matrices = [mol.intor("int1e_kin")]
        for site in (donor, acceptor):
            with mol.with_rinv_origin(site):
                matrices.append(mol.intor("int1e_rinv"))
        return X, [X.T @ M @ X for M in matrices]

    Xe, (Te, De, Ae) = one_body(mol_e)
    Xh, (Th, Dh, Ah) = one_body(mol_h)
    atm, bas, env = gto.conc_env(mol_e._atm, mol_e._bas, mol_e._env,
                                 mol_h._atm, mol_h._bas, mol_h._env)
    ne, nt = mol_e.nbas, mol_e.nbas + mol_h.nbas
    eri = gto.moleintor.getints("int2e_sph", atm, bas, env,
                                shls_slice=(0, ne, 0, ne, ne, nt, ne, nt))
    eri = np.einsum("pqrs,pi,qj,rk,sl->ijkl", eri, Xe, Xe, Xh, Xh,
                    optimize=True)
    e_donor, v_donor = np.linalg.eigh(Te - De)
    e_acc, v_acc = np.linalg.eigh(Th / mu - Ah)
    cd, ca = v_donor[:, 0], v_acc[:, 0]
    first = (cd @ Ae @ cd + ca @ Dh @ ca - 1 / R
             - np.einsum("ijkl,i,j,k,l", eri, cd, cd, ca, ca, optimize=True))
    n_e, n_h = len(cd), len(ca)
    H = (np.kron(Te - De + Ae, np.eye(n_h))
         + np.kron(np.eye(n_e), Th / mu + Dh - Ah)
         - eri.transpose(0, 2, 1, 3).reshape(n_e * n_h, n_e * n_h))
    energy = eigh(H, eigvals_only=True, subset_by_index=[0, 0])[0]
    return energy, energy - 1 / R - e_donor[0] - e_acc[0], first


def sphere_average(p, R, s):
    """Average of exp(-p*r) on a sphere of radius s centred at distance R."""
    def primitive(r):
        return -np.exp(-p * r) * (r / p + 1 / p ** 2)
    return (primitive(R + s) - primitive(abs(R - s))) / (2 * R * s)


def first_order_quadrature(R, mu):
    def integrand(s):
        return (4 * s * s * (1 / s + mu) * np.exp(-2 * mu * s)
                * sphere_average(2.0, R, s))
    cloud = quad(integrand, 1e-8, R)[0] + quad(integrand, R, R + 15)[0]
    return cloud - (1 / R + mu) * np.exp(-2 * mu * R)


def overlap(R, mu):
    def integrand(s):
        return (4 * mu ** 1.5 * s * s * np.exp(-mu * s)
                * sphere_average(1.0, R, s))
    return quad(integrand, 1e-8, R)[0] + quad(integrand, R, R + 15)[0]


bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
hartree_meV = const.physical_constants["Hartree energy in eV"][0] * 1e3
a_D, a_A = bohr_nm * eps_r / m_e, bohr_nm * eps_r / m_h
unit_meV = hartree_meV * m_e / eps_r ** 2
E_D, E_A = unit_meV / 2, hartree_meV * m_h / eps_r ** 2 / 2
mu = m_h / m_e
r1, r2 = R1 / a_D, R2 / a_D

# Far apart, the photon energy must follow -E_D - E_A + k/R.
far = 5.0
energy_far, W_far, _ = pair_state(far, mu)
law_far = -0.5 - mu / 2 + 1 / far
assert abs(energy_far - law_far) < 0.01
assert abs(W_far) < 1e-3

_, w1, j1 = pair_state(r1, mu)
_, w2, j2 = pair_state(r2, mu)
_, w1_sp, _ = pair_state(r1, mu, lmax=1)
_, w2_sp, _ = pair_state(r2, mu, lmax=1)
J1q, J2q = first_order_quadrature(r1, mu), first_order_quadrature(r2, mu)
# Gaussian expansion of the exponential orbitals limits this agreement.
assert abs(j1 - J1q) < 3e-4 and abs(j2 - J2q) < 3e-4
J2_compact = 2 * k * a_A ** 2 * np.exp(-2 * R2 / a_D) / a_D ** 3
assert abs(J2_compact / (J2q * unit_meV) - 1) < 0.25
W1, W2 = w1 * unit_meV, w2 * unit_meV
correction = W2 - W1
correction_sp = (w2_sp - w1_sp) * unit_meV
assert abs(correction - correction_sp) < 0.05 * shift
assert abs(correction) < 0.3 * shift

# A more compact acceptor must weaken both parts of the interaction.
_, w_heavy, j_heavy = pair_state(r2, 2 * mu)
assert abs(j_heavy) < 0.6 * abs(j2)
assert abs(w_heavy - j_heavy) < 0.6 * abs(w2 - j2)

rate_ratio = (overlap(r2, mu) / overlap(r1, mu)) ** 2
rate_simple = np.exp(2 * (R1 - R2) / a_D)
assert abs(rate_ratio / rate_simple - 1) < 0.25

# Debye screening by nondegenerate free carriers.
kT_J = const.k * temperature
debye = np.sqrt(eps0 * eps_r * kT_J / (q * q * carriers_cm3 * 1e6)) * 1e9
screened = k * (np.exp(-R2 / debye) / R2 - np.exp(-R1 / debye) / R1)
screen_change = screened - shift
screen_series = -shift * R1 * R2 / (2 * debye ** 2)
assert abs(screen_change / screen_series - 1) < 0.2
N_c = 2 * (m_e * const.m_e * kT_J / (2 * np.pi * const.hbar ** 2)) ** 1.5
occupancy = carriers_cm3 * 1e6 / N_c
assert occupancy < 0.1

shift_rigid = shift * eps_r / eps_high
hc = const.h * const.c / q * 1e9                     # eV nm
photon1 = gap + (-E_D - E_A + coul1) * 1e-3
photon2 = gap + (-E_D - E_A + coul2) * 1e-3
lam1, lam2 = hc / photon1, hc / photon2
kT = kT_J / q * 1e3
kT_room = const.k * 300 / q * 1e3
density1 = 3 / (4 * np.pi * (R1 * 1e-7) ** 3)
density2 = 3 / (4 * np.pi * (R2 * 1e-7) ** 3)
mott = (0.25 / (a_D * 1e-7)) ** 3
close_fraction = 1 - np.exp(-doping_cm3 / density2)

print(f"Static relative permittivity: {eps_r:.1f}")
print(f"Separations: {R1:.0f} and {R2:.0f} nm")
print(f"Coulomb constant k in host: {k:.2f} meV nm")
print(f"Coulomb energy at 20 nm: {coul1:.3f} meV")
print(f"Coulomb energy at 10 nm: {coul2:.3f} meV")
print(f"Blueshift, point ions: {shift:.3f} meV")
print(f"Blueshift from field integral: {field_shift:.3f} meV")
print(f"Blueshift: {shift / hartree_meV:.3e} hartree")
print(f"Gap (rough): {gap:.2f} eV")
print(f"Electron, hole mass (rough): {m_e:.2f}, {m_h:.2f} m0")
print(f"Donor, acceptor radius: {a_D:.2f}, {a_A:.2f} nm")
print(f"Donor, acceptor binding: {E_D:.2f}, {E_A:.2f} meV")
print(f"Photon energy at 20 nm, W=0: {photon1:.4f} eV")
print(f"Photon energy at 10 nm, W=0: {photon2:.4f} eV")
print(f"Wavelengths: {lam1:.2f} and {lam2:.2f} nm")
print(f"Wavelength change: {lam2 - lam1:.2f} nm")
print(f"Far test separation: {far * a_D:.1f} nm")
print(f"Far pair energy, computed: {energy_far * unit_meV:.3f} meV")
print(f"Far pair energy, 1/R law: {law_far * unit_meV:.3f} meV")
print(f"First-order J at 20 nm: {J1q * unit_meV:.4f} meV")
print(f"First-order J at 10 nm: {J2q * unit_meV:.4f} meV")
print(f"Compact-acceptor J at 10 nm: {J2_compact:.4f} meV")
print(f"Neutral interaction W at 20 nm: {W1:.3f} meV")
print(f"Neutral interaction W at 10 nm: {W2:.3f} meV")
print(f"Change of shift from W: {correction:.3f} meV")
print(f"Same without d functions: {correction_sp:.3f} meV")
print(f"Shift including W: {shift + correction:.2f} meV")
print(f"W at 10 nm, doubled hole mass: {w_heavy * unit_meV:.3f} meV")
print(f"Rate ratio 10/20 nm, overlap: {rate_ratio:.2f}")
print(f"Rate ratio, exponential rule: {rate_simple:.2f}")
print(f"Temperature: {temperature:.0f} K; kT: {kT:.3f} meV")
print(f"kT at 300 K: {kT_room:.2f} meV")
print(f"Free carriers assumed: {carriers_cm3:.1e} cm^-3")
print(f"Carrier density / band density: {occupancy:.3f}")
print(f"Debye length: {debye:.1f} nm")
print(f"Change of shift from screening: {screen_change:.3f} meV")
print(f"Screening change, leading term: {screen_series:.3f} meV")
print(f"High-frequency permittivity (rough): {eps_high:.1f}")
print(f"Shift if lattice stayed rigid: {shift_rigid:.2f} meV")
print(f"Density for 20 nm sphere radius: {density1:.2e} cm^-3")
print(f"Density for 10 nm sphere radius: {density2:.2e} cm^-3")
print(f"Donor-overlap (Mott) density, rough: {mott:.1e} cm^-3")
print(f"Light acceptor doping assumed: {doping_cm3:.1e} cm^-3")
print(f"Donors with acceptor within 10 nm: {100 * close_fraction:.2f} %")
print("OK")
```

It prints:

```
Static relative permittivity: 12.9
Separations: 20 and 10 nm
Coulomb constant k in host: 111.63 meV nm
Coulomb energy at 20 nm: 5.581 meV
Coulomb energy at 10 nm: 11.163 meV
Blueshift, point ions: 5.581 meV
Blueshift from field integral: 5.581 meV
Blueshift: 2.051e-04 hartree
Gap (rough): 1.52 eV
Electron, hole mass (rough): 0.07, 0.35 m0
Donor, acceptor radius: 9.75, 1.95 nm
Donor, acceptor binding: 5.72, 28.62 meV
Photon energy at 20 nm, W=0: 1.4912 eV
Photon energy at 10 nm, W=0: 1.4968 eV
Wavelengths: 831.42 and 828.32 nm
Wavelength change: -3.10 nm
Far test separation: 48.8 nm
Far pair energy, computed: -32.042 meV
Far pair energy, 1/R law: -32.050 meV
First-order J at 20 nm: 0.0156 meV
First-order J at 10 nm: 0.1152 meV
Compact-acceptor J at 10 nm: 0.1178 meV
Neutral interaction W at 20 nm: -0.001 meV
Neutral interaction W at 10 nm: -0.061 meV
Change of shift from W: -0.060 meV
Same without d functions: -0.046 meV
Shift including W: 5.52 meV
W at 10 nm, doubled hole mass: -0.002 meV
Rate ratio 10/20 nm, overlap: 6.55
Rate ratio, exponential rule: 7.77
Temperature: 10 K; kT: 0.862 meV
kT at 300 K: 25.85 meV
Free carriers assumed: 1.0e+14 cm^-3
Carrier density / band density: 0.035
Debye length: 78.4 nm
Change of shift from screening: -0.080 meV
Screening change, leading term: -0.091 meV
High-frequency permittivity (rough): 10.9
Shift if lattice stayed rigid: 6.61 meV
Density for 20 nm sphere radius: 2.98e+16 cm^-3
Density for 10 nm sphere radius: 2.39e+17 cm^-3
Donor-overlap (Mott) density, rough: 1.7e+16 cm^-3
Light acceptor doping assumed: 1.0e+15 cm^-3
Donors with acceptor within 10 nm: 0.42 %
OK
```
